\section{Cotunnelling through a singly occupied donor: limits and scaling}

\subsection{Model and dimensionless groups}

A phosphorus donor in a silicon transistor carries zero, one or two electrons in its charge states $D^+$, $D^0$ and $D^-$. In the $D^0$ valley it holds one. The donor is modelled here by a single orbital with spin, coupled to unpolarised leads L and R. Let $a>0$ be the energy needed to move the electron from the donor to the Fermi level, and $b>0$ the energy needed to add a second electron from the Fermi level, both at zero magnetic field. In terms of the level energy $\varepsilon$ measured from the Fermi level,
\begin{equation}
a=-\varepsilon,\qquad b=\varepsilon+U,\qquad a+b=U .
\end{equation}
The gate moves $x=a/U$ from 0 to 1 across the valley. The field $B$ splits the spin states by $\Delta=g\mu_BB$, symmetrically about $\varepsilon$.

The widths $\Gamma_i=2\pi\nu_i t_i^2$ are energies, with $\nu_i$ the density of states per spin and $t_i$ the real tunnelling amplitude, both independent of energy and spin. We write $\Gamma=\Gamma_L+\Gamma_R$ and $e>0$. The bias obeys $\mu_L-\mu_R=eV$, and $I$ is $e$ times the particle flow from L to R. The premises are $\Gamma,\,kT,\,\Delta,\,e|V|\ll a,b$ and lowest non-vanishing order in tunnelling.

The unit of conductance is $e^2/h$. A transfer involves one hop at each lead, so its rate is proportional to $\Gamma_L\Gamma_R$. To leading order in the small energies, dimensional analysis therefore gives
\begin{equation}
\frac{dI}{dV}=\frac{e^2}{h}\,\frac{\Gamma_L\Gamma_R}{U^2}\left[k_{\rm el}(x)+k_{\rm sf}(x)\,s\right],
\label{eq:scaling}
\end{equation}
where $s$ depends on $eV/\Delta$, on $z=\Delta/kT$ and on the spin relaxation.

\subsection{The two gate functions}

Let the donor spin be up. An up electron can cross elastically if the donor electron leaves first, at cost $a$. A down electron can cross elastically through the doubly occupied state, at cost $b$. These processes have different final states, so their probabilities add.

In a spin flip a down electron enters from L and the up electron leaves to R. The two hops can occur in either order, with intermediate costs $b$ and $a$. The hop operators act on different spin species and commute, so the two amplitudes have the same sign and add. The golden rule gives the prefactor
\begin{equation}
\frac{2\pi}{\hbar}\,\nu_L\nu_R t_L^2t_R^2=\frac{\Gamma_L\Gamma_R}{h},
\end{equation}
and hence
\begin{equation}
k_{\rm el}=\frac1{x^2}+\frac1{(1-x)^2},\qquad
k_{\rm sf}=\left(\frac1x+\frac1{1-x}\right)^2=\frac1{x^2(1-x)^2}.
\end{equation}
At $B=0$ the energy window of both processes is $eV$, so $s=1$.

\paragraph{Mid-valley.} With $x=\tfrac12+d$ and $|d|\ll1$,
\begin{equation}
k_{\rm el}=8(1+12d^2+\dots),\quad k_{\rm sf}=16(1+8d^2+\dots),\quad
k_{\rm el}+k_{\rm sf}=24\left(1+\tfrac{28}{3}d^2+\dots\right).
\label{eq:mid}
\end{equation}

\paragraph{Valley edge.} For $x\to0$, which is also the limit $U\to\infty$ at fixed $a$,
\begin{equation}
k_{\rm el}+k_{\rm sf}=\frac{2}{x^2}+\frac{2}{x}+\dots
\end{equation}
The conductance then tends to $(e^2/h)\,2\Gamma_L\Gamma_R/a^2$, independent of $U$. The other edge follows from $x\to1-x$. The leading edge law meets the mid-valley value 24 at $x=1/\sqrt{12}=$ 0.289, which marks the gate crossover. The ratio $k_{\rm sf}/k_{\rm el}=1/[1-2x(1-x)]$ falls from 2 at mid-valley to 1 at the edges.

\begin{center}
\begin{tabular}{ccccc}
$x$ & $k_{\rm el}$ & $k_{\rm sf}$ & sum & $k_{\rm sf}/k_{\rm el}$\\ \hline
1/2 & 8 & 16 & 24 & 2\\
1/4 & 17.8 & 28.4 & 46.2 & 1.60\\
1/10 & 101 & 123 & 225 & 1.22
\end{tabular}
\end{center}

\paragraph{Widths.} With $\alpha=(\Gamma_L-\Gamma_R)/\Gamma$ the product is $\Gamma_L\Gamma_R=\Gamma^2(1-\alpha^2)/4$. At fixed $\Gamma$ the conductance is largest for equal widths, falls quadratically for small $\alpha$, and vanishes as $\Gamma^2(1-|\alpha|)/2$ for $|\alpha|\to1$.

\subsection{Field against temperature}

A spin flip out of the lower Zeeman state takes $\Delta$ from the tunnelling electron. For an available energy $y$ the phase-space integral is
\begin{equation}
F(y)=\int dE\,f(E)\left[1-f(E+y)\right]=\frac{y}{1-e^{-y/kT}} ,
\end{equation}
where $f$ is the Fermi function. With populations $p_0$ and $p_1$ of the lower and upper state,
\begin{equation}
I_{\rm sf}=\frac eh\frac{\Gamma_L\Gamma_R}{U^2}k_{\rm sf}\Big\{p_0[F(eV-\Delta)-F(-eV-\Delta)]+p_1[F(eV+\Delta)-F(-eV+\Delta)]\Big\}.
\label{eq:Isf}
\end{equation}
Both brackets are odd in $V$. The flip rates contain sums over the two transfer directions and are even in $V$, so the populations have no linear term. The zero-bias conductance thus follows from $p_1/p_0=e^{-z}$, whatever the relaxation rate to a bath at temperature $T$:
\begin{equation}
s(V=0)=\frac{2F'(-\Delta)+2e^{-z}F'(\Delta)}{1+e^{-z}}=\frac{z}{\sinh z}.
\end{equation}
Its limits are
\begin{equation}
s\simeq1-\frac{z^2}{6}\quad(z\ll1),\qquad s\simeq2z\,e^{-z}\quad(z\gg1).
\end{equation}
It equals one half at $z=$ 2.18, which defines the crossover between thermally open and frozen spin flips.

\subsection{The threshold in bias}

\paragraph{Relaxed spin.} Let $z\gg1$, $V>0$, and let relaxation hold the spin in its lower state. Then
\begin{equation}
s=F'(eV-\Delta),
\end{equation}
up to exponentially small terms. The conductance steps up at $eV=\Delta$, independent of gate, and at mid-valley the bracket in Eq.~(\ref{eq:scaling}) rises from 8 to 24. With $q=(eV-\Delta)/2kT$,
\begin{equation}
\frac{ds}{dV}=\frac{e}{kT}\,\frac{q\coth q-1}{2\sinh^2q}.
\end{equation}
The maximum is $e/6kT$. Half of it is reached where $6(q\coth q-1)=\sinh^2q$, so the full width at half maximum of the peak in $d^2I/dV^2$ is 5.44 $kT/e$.

\paragraph{Finite relaxation.} Let $1/T_1$ be the downward relaxation rate due to a bath other than the leads. Rate equations for the spin are used, with flip rates small compared with $kT/\hbar$. For $kT\ll eV-\Delta$ and $z\gg1$, excitation requires a transfer from L to R, whereas relaxation can also occur by a flip that returns the electron to the same lead. In units of $k_{\rm sf}\Gamma_L\Gamma_R\Delta/(hU^2)$ and with $u=eV/\Delta-1$, the upward rate is $u$ and the downward rate is $u+C$, where
\begin{equation}
C=\frac{\Gamma^2}{\Gamma_L\Gamma_R}+\frac{hU^2}{k_{\rm sf}\Gamma_L\Gamma_R\,\Delta\,T_1}.
\end{equation}
The stationary population is $p_1=u/(2u+C)$. The curly bracket in Eq.~(\ref{eq:Isf}) becomes $\Delta(u+2p_1)$, so
\begin{equation}
s=1+\frac{2C}{(2u+C)^2}.
\label{eq:cusp}
\end{equation}
Just above threshold, on this scale, $s\simeq1+(2/C)(1-4u/C)$. Far above it, $s\simeq1+C/(2u^2)$. The excess over 1 has fallen to a quarter of its threshold value at $u=C/2$. Since $\Gamma^2/\Gamma_L\Gamma_R\ge4$, the threshold value of $s$ does not exceed $3/2$. Rapid relaxation, $C\to\infty$, restores $s=1$. The two terms of $C$ are equal at
\begin{equation}
T_1^*=\frac{hU^2}{k_{\rm sf}\,\Gamma^2\Delta},
\end{equation}
the crossover between relaxation by the bath and by the leads.

\subsection{Corrections in the small energies}

An electron at energy $E$ sees the costs $a+E$ and $b-E$, which is a gate shift $d=E/U$. Equation~(\ref{eq:mid}) therefore also supplies the thermal and bias corrections at mid-valley.

\paragraph{Temperature.} At $B=0$ and small bias, the average of $E^2$ with weight $-f'(E)$ is $\pi^2(kT)^2/3$. Thus
\begin{equation}
G=\frac{e^2}{h}\frac{24\,\Gamma_L\Gamma_R}{U^2}\left[1+\frac{28\pi^2}{9}\left(\frac{kT}{U}\right)^2+\dots\right].
\end{equation}
Energies near $-a$ and $b$ are excluded here. They belong to sequential tunnelling, treated below.

\paragraph{Bias.} Take $B=0$, $T\to0$ and $\mu_{L,R}=\pm eV/2$ at fixed level. The derivative of the current is the mean of the gate function at $E=\pm eV/2$, which multiplies the conductance by $1+\tfrac73(eV/U)^2$ to this order.

\paragraph{Field.} For the lower Zeeman state both elastic costs rise by $\Delta/2$. At mid-valley $k_{\rm el}$ becomes $8/(1+\Delta/U)^2\simeq8(1-2\Delta/U)$. For the spin flip at threshold with symmetric bias, the incoming electron has energy $\Delta/2$ and the outgoing one $-\Delta/2$. These offsets cancel the Zeeman shifts, so the intermediate costs remain $b$ and $a$ and the relaxed step height has no correction in $\Delta/U$ at this order of tunnelling.

\paragraph{Activated transport.} At $B=0$ and $kT\gg\Gamma$ the donor can also empty thermally. In equilibrium the electron leaves to lead $i$ at the rate $(\Gamma_i/\hbar)e^{-a/kT}$. Each junction then has conductance $e^2/kT$ times this rate, and the two junctions act in series. The doubly occupied state contributes likewise with $b$, so
\begin{equation}
G_{\rm seq}=\frac{e^2}{\hbar}\,\frac{\Gamma_L\Gamma_R}{\Gamma\,kT}\left(e^{-a/kT}+e^{-b/kT}\right).
\end{equation}
At mid-valley this equals the leading cotunnelling conductance when
\begin{equation}
\frac{U}{kT}\,e^{-U/2kT}=\frac{6\Gamma}{\pi U}.
\label{eq:seq}
\end{equation}

\subsection{Numbers for a model donor transistor}

Take $T=$ 0.3 K and $B=$ 4 T, with assumed parameters $U=$ 40 meV, $\Gamma_L=$ 0.3 meV, $\Gamma_R=$ 0.1 meV and $g=$ 2. All results below belong to this model at mid-valley.

The Zeeman energy is $\Delta=$ 0.463 meV, so the threshold lies at $V=$ 0.463 mV and $z=$ 17.9. The zero-bias spin-flip factor is $z/\sinh z=$ 6.0 × 10⁻⁷. Below threshold the leading conductance is 5.81 nS. Above it, a relaxed spin gives 17.4 nS. Without bath relaxation, Eq.~(\ref{eq:cusp}) extrapolated to threshold gives 21.8 nS, and the excess over the relaxed value falls to a quarter over a further 1.23 mV.

The first-order field correction lowers the elastic plateau by 2.3 per cent. The remaining scales are as follows.

\begin{center}
\begin{tabular}{lc}
Quantity & Value\\ \hline
Width of the peak in $d^2I/dV^2$ & 0.141 mV\\
Field at which $z/\sinh z=1/2$ & 0.486 T\\
Relaxation time $T_1^*$ & 5.58 ns\\
Crossover to activated transport, $B=0$ & 35.6 K
\end{tabular}
\end{center}

The first three scale as $T$, $T/g$ and $U^2/(\Gamma^2gB)$ respectively. The last follows from Eq.~(\ref{eq:seq}) and, for given $U$, depends on the widths through their sum $\Gamma$.